# Hubbard U from Linear Response: Total Curvature Minus Band Curvature: test program

```python
"""Linear-response Hubbard U tested on the H2 molecule.

Result under test:  U = 1/chi0 - 1/chi  (matrix inverses for several sites)
  chi   d(occupation)/d(alpha), self-consistent, alpha = shift of a local orbital
  chi0  the same with the Hartree-xc potential frozen
  -1/chi and -1/chi0 are the total and band curvatures of the constrained energy.
It must equal B^T W B, where B is the frozen-potential density change per unit
occupation and W is the Hartree-xc kernel screened at fixed occupations.
Internal unit: hartree; printed energies: eV. Occupations count both spins.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import physical_constants
from pyscf import gto, dft, fci, ao2mo, lib

lib.num_threads(1)
EV = physical_constants["Hartree energy in eV"][0]
NM = physical_constants["Bohr radius"][0] * 1e9
LDA, PBE = "lda,pw", "pbe,pbe"


def molecule(bond, basis):
    return gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, bond)]],
                 unit="Bohr", basis=basis, verbose=0)


def projectors(mol, basis, orthogonal=True):
    """Free-atom 1s orbitals on both sites, and their projector matrices."""
    atom = gto.M(atom="H 0 0 0", spin=1, basis=basis, verbose=0)
    h_atom = atom.intor("int1e_kin") + atom.intor("int1e_nuc")
    c = eigh(h_atom, atom.intor("int1e_ovlp"))[1][:, 0]
    size = len(c)
    orbitals = np.zeros((2 * size, 2))
    orbitals[:size, 0] = c
    orbitals[size:, 1] = c
    overlap = mol.intor("int1e_ovlp")
    if orthogonal:
        w, v = np.linalg.eigh(orbitals.T @ overlap @ orbitals)
        orbitals = orbitals @ (v / np.sqrt(w)) @ v.T
    so = overlap @ orbitals
    return orbitals, [np.outer(so[:, i], so[:, i]) for i in range(2)]


def run_scf(mol, xc, grids=None, shift=None, guess=None):
    mf = dft.RKS(mol)
    mf.xc = xc
    mf.verbose = 0
    mf.conv_tol = 1e-12
    mf.conv_tol_grad = 1e-8
    mf.max_cycle = 100
    if grids is not None:
        mf.grids = grids
    if shift is not None:
        shifted = mf.get_hcore() + shift
        mf.get_hcore = lambda *args: shifted
    mf.kernel(guess)
    assert mf.converged
    return mf


def linear_response_data(mf, proj):
    """Bare response X0, kernel K and occupation vectors p on virtual orbitals."""
    g, virt = mf.mo_coeff[:, 0], mf.mo_coeff[:, 1:]
    gaps = mf.mo_energy[1:] - mf.mo_energy[0]
    changes = np.array([(np.outer(v, g) + np.outer(g, v)) / 2 for v in virt.T])
    potentials = np.asarray(mf.gen_response(hermi=1)(changes))
    kernel = np.einsum("pa,bpq,q->ab", virt, potentials, g, optimize=True)
    assert np.max(abs(kernel - kernel.T)) < 1e-6
    p = np.array([virt.T @ m @ g for m in proj]).T
    return -np.diag(4 / gaps), (kernel + kernel.T) / 2, p


def screened_kernel(X0, K, p):
    """Kernel screened at fixed occupations, seen by unit occupation changes."""
    chi0 = p.T @ X0 @ p
    B = X0 @ p @ np.linalg.inv(chi0)
    X_fixed = X0 - B @ chi0 @ B.T
    W = K @ np.linalg.inv(np.eye(len(K)) - X_fixed @ K)
    return B.T @ W @ B, B


def full_response(X0, K):
    stiffness = -np.linalg.inv(X0) + K
    assert np.linalg.eigvalsh(stiffness)[0] > 0
    return -np.linalg.inv(stiffness)


def site_summary(mf, proj):
    """Band curvature, total curvature and U when only site 1 is constrained."""
    X0, K, p = linear_response_data(mf, proj)
    p1 = p[:, :1]
    band = -1 / (p1.T @ X0 @ p1)[0, 0]
    total = -1 / (p1.T @ full_response(X0, K) @ p1)[0, 0]
    return band, total, screened_kernel(X0, K, p1)[0][0, 0]


def fci_curvature(mf, P1, step):
    """-1/chi from full-CI energies: the second alpha-derivative of E is chi."""
    C = mf.mo_coeff
    norb = C.shape[1]
    eri = ao2mo.kernel(mf.mol, C)
    energies = []
    for a in (-step, 0.0, step):
        solver = fci.direct_spin0.FCI()
        solver.verbose = 0
        solver.conv_tol = 1e-12
        solver.max_cycle = 200
        h1 = C.T @ (mf.get_hcore() + a * P1) @ C
        energies.append(float(solver.kernel(h1, eri, norb, 2)[0]))
    chi = (energies[0] - 2 * energies[1] + energies[2]) / step**2
    assert chi < 0
    return -1 / chi


# ---- reference molecule -------------------------------------------------
bond, basis = 1.4, "cc-pvtz"
mol = molecule(bond, basis)
orbs, proj = projectors(mol, basis)
P1 = proj[0]
ref = run_scf(mol, LDA)
D0, S, F0 = ref.make_rdm1(), ref.get_ovlp(), ref.get_fock()
n0 = np.array([np.sum(D0 * m) for m in proj])


def frozen_state(local_shift):
    """Occupations and band energy after one diagonalization."""
    g = eigh(F0 + local_shift * P1, S)[1][:, 0]
    return np.array([2 * g @ m @ g for m in proj]), 2 * g @ F0 @ g


def relaxed_state(local_shift):
    """Occupations and functional energy (without the shift term)."""
    mf = run_scf(mol, LDA, ref.grids, local_shift * P1, D0)
    D = mf.make_rdm1()
    n = np.array([np.sum(D * m) for m in proj])
    return n, mf.e_tot - local_shift * n[0]


step = 0.1 / EV
shifts = [-2 * step, -step, step, 2 * step]


def measure(state, n_start, e_start):
    """Response column by extrapolated differences; curvature from energies."""
    pts = [state(a) for a in shifts]
    n = [q[0] for q in pts]
    near = (n[2] - n[1]) / (2 * step)
    far = (n[3] - n[0]) / (4 * step)
    x = np.array([q[0] - n_start[0] for q in n] + [0.0])
    y = np.array([q[1] - e_start for q in pts] + [0.0])
    scale = np.max(abs(x))
    curvature = 2 * np.polyfit(x / scale, y, 4)[2] / scale**2
    return (4 * near - far) / 3, curvature


n_frozen, e_frozen = frozen_state(0.0)
chi0_col, band_from_energy = measure(frozen_state, n_frozen, e_frozen)
chi_col, total_from_energy = measure(relaxed_state, n0, ref.e_tot)
band, total = -1 / chi0_col[0], -1 / chi_col[0]
U_site = 1 / chi0_col[0] - 1 / chi_col[0]

# Curvatures from energies alone agree with inverse responses.
assert abs(band_from_energy / band - 1) < 2e-3
assert abs(total_from_energy / total - 1) < 2e-3

# Finite-shift U agrees with the screened-kernel formula, one site constrained.
X0, K, p = linear_response_data(ref, proj)
p1 = p[:, :1]
U_formula, B1 = screened_kernel(X0, K, p1)
U_formula = U_formula[0, 0]
assert abs(U_site - U_formula) < 1e-3 * total

# Two sites constrained: the mirror symmetry gives sum and transfer modes.
U_matrix = screened_kernel(X0, K, p)[0]
chi0_sum, chi0_ct = chi0_col[0] + chi0_col[1], chi0_col[0] - chi0_col[1]
chi_sum, chi_ct = chi_col[0] + chi_col[1], chi_col[0] - chi_col[1]
U_sum, U_ct = 1 / chi0_sum - 1 / chi_sum, 1 / chi0_ct - 1 / chi_ct
# Inverting the small sum response magnifies errors, so its scale is 1/chi0_sum.
assert abs(U_sum - U_matrix[0].sum()) < 5e-3 * abs(1 / chi0_sum)
assert abs(U_ct - (U_matrix[0, 0] - U_matrix[0, 1])) < 2e-3 * abs(1 / chi_ct)

# Variational bounds from the density shapes without and with interaction.
X = full_response(X0, K)
b = X @ p1 / (p1.T @ X @ p1)
upper, lower = (B1.T @ K @ B1)[0, 0], (b.T @ K @ b)[0, 0]
assert lower < U_formula < upper

# A potential driven by the occupation alone must give back its own strength.
k_input = 5.0 / EV


def model_occupation(alpha):
    def mismatch(n):
        return n - frozen_state(alpha + k_input * (n - n_frozen[0]))[0][0]
    return brentq(mismatch, n_frozen[0] - 0.5, n_frozen[0] + 0.5, xtol=1e-13)


small = 1e-3
chi_model = (model_occupation(small) - model_occupation(-small)) / (2 * small)
k_found = 1 / chi0_col[0] - 1 / chi_model
assert abs(k_found / k_input - 1) < 2e-3

# Unscreened Hartree integrals of the projector orbitals.
d1, d2 = (np.outer(orbs[:, i], orbs[:, i]) for i in range(2))
j1 = ref.get_j(mol, d1)
J11, J12 = np.sum(j1 * d1), np.sum(j1 * d2)

print("H2, spin-restricted LDA, cc-pVTZ, orthogonalized 1s projectors")
print(f"bond length: {bond:.2f} bohr = {bond * NM:.4f} nm")
print(f"shifts used: +-{step * EV:.2f} and +-{2 * step * EV:.2f} eV")
print(f"occupation of site 1: {n0[0]:.4f}; of both: {n0.sum():.4f} electrons")
print(f"gap to lowest virtual orbital: {-4 / X0[0, 0] * EV:.3f} eV")
print("One site constrained:")
print(f"  chi0_11 = {chi0_col[0] / EV:.5f} per eV")
print(f"  chi_11  = {chi_col[0] / EV:.5f} per eV")
print(f"  chi0_21 = {chi0_col[1] / EV:.5f} per eV")
print(f"  chi_21  = {chi_col[1] / EV:.5f} per eV")
print(f"  band curvature  -1/chi0 = {band * EV:.3f} eV")
print(f"    from band energies    = {band_from_energy * EV:.3f} eV")
print(f"  total curvature -1/chi  = {total * EV:.3f} eV")
print(f"    from total energies   = {total_from_energy * EV:.3f} eV")
print(f"  U_site, finite shifts   = {U_site * EV:.3f} eV = {U_site:.5f} hartree")
print(f"  U_site, kernel formula  = {U_formula * EV:.3f} eV")
print(f"  lower bound b^T K b     = {lower * EV:.3f} eV")
print(f"  upper bound b0^T K b0   = {upper * EV:.3f} eV")
print("Both sites constrained:")
print(f"  sum mode: chi0 = {chi0_sum / EV:.6f}, chi = {chi_sum / EV:.6f} per eV")
print(f"  transfer mode: chi0 = {chi0_ct / EV:.5f}, chi = {chi_ct / EV:.5f} per eV")
print(f"  U11+U12 = {U_sum * EV:.2f} eV")
print(f"  U11-U12 = {U_ct * EV:.3f} eV; twice this = {2 * U_ct * EV:.3f} eV")
print(f"  U11 = {(U_sum + U_ct) / 2 * EV:.2f} eV")
print(f"  U12 = {(U_sum - U_ct) / 2 * EV:.2f} eV")
print(f"Hartree integrals: J11 = {J11 * EV:.3f} eV, J12 = {J12 * EV:.3f} eV")
print(f"  2(J11-J12) = {2 * (J11 - J12) * EV:.3f} eV")
print(f"Occupation-only model: input {k_input * EV:.3f} eV, found {k_found * EV:.3f} eV")

print("Bond scan, one site constrained, LDA (FCI = full CI, same basis):")
for R in (1.4, 2.0, 2.6):
    if R == bond:
        mf, pr = ref, proj
    else:
        m = molecule(R, basis)
        mf, pr = run_scf(m, LDA), projectors(m, basis)[1]
    kb, kt, u = site_summary(mf, pr)
    kf = fci_curvature(mf, pr[0], 2 * step)
    print(f"  {R * NM:.4f} nm: band {kb * EV:.3f}, total {kt * EV:.3f}, "
          f"U_site {u * EV:.3f}, FCI total {kf * EV:.3f} eV")

print("Sensitivity of U_site at the reference bond length:")
u_pbe = site_summary(run_scf(mol, PBE), proj)[2]
print(f"  PBE instead of LDA: {u_pbe * EV:.3f} eV")
mol_dz = molecule(bond, "cc-pvdz")
u_dz = site_summary(run_scf(mol_dz, LDA), projectors(mol_dz, "cc-pvdz")[1])[2]
print(f"  cc-pVDZ instead of cc-pVTZ: {u_dz * EV:.3f} eV")
u_raw = site_summary(ref, projectors(mol, basis, orthogonal=False)[1])[2]
print(f"  non-orthogonalized 1s projectors: {u_raw * EV:.3f} eV")
print("all tests passed")
```

Running it gives:

```
H2, spin-restricted LDA, cc-pVTZ, orthogonalized 1s projectors
bond length: 1.40 bohr = 0.0741 nm
shifts used: +-0.10 and +-0.20 eV
occupation of site 1: 0.9848; of both: 1.9696 electrons
gap to lowest virtual orbital: 11.415 eV
One site constrained:
  chi0_11 = -0.07326 per eV
  chi_11  = -0.04877 per eV
  chi0_21 = 0.07164 per eV
  chi_21  = 0.04754 per eV
  band curvature  -1/chi0 = 13.650 eV
    from band energies    = 13.650 eV
  total curvature -1/chi  = 20.504 eV
    from total energies   = 20.504 eV
  U_site, finite shifts   = 6.854 eV = 0.25190 hartree
  U_site, kernel formula  = 6.855 eV
  lower bound b^T K b     = 6.359 eV
  upper bound b0^T K b0   = 7.370 eV
Both sites constrained:
  sum mode: chi0 = -0.001619, chi = -0.001228 per eV
  transfer mode: chi0 = -0.14490, chi = -0.09631 per eV
  U11+U12 = 196.75 eV
  U11-U12 = 3.482 eV; twice this = 6.963 eV
  U11 = 100.11 eV
  U12 = 96.63 eV
Hartree integrals: J11 = 19.221 eV, J12 = 11.591 eV
  2(J11-J12) = 15.259 eV
Occupation-only model: input 5.000 eV, found 5.000 eV
Bond scan, one site constrained, LDA (FCI = full CI, same basis):
  0.0741 nm: band 13.650, total 20.504, U_site 6.855, FCI total 21.302 eV
  0.1058 nm: band 8.980, total 17.455, U_site 8.475, FCI total 18.922 eV
  0.1376 nm: band 5.883, total 15.805, U_site 9.922, FCI total 19.975 eV
Sensitivity of U_site at the reference bond length:
  PBE instead of LDA: 6.832 eV
  cc-pVDZ instead of cc-pVTZ: 6.790 eV
  non-orthogonalized 1s projectors: 14.440 eV
all tests passed
```
